# How Steeply Does Superexchange Depend on the Metal–Oxygen Distance?

**Question.** Harrison's rule says that the hopping between a metal d orbital and an oxygen p orbital varies with their distance $d$ as $t\propto d^{-7/2}$. Bloch's empirical rule says that the superexchange constant of many magnetic insulators varies with volume roughly as $J\propto V^{-10/3}$. What power of $d$ does each rule imply for $J$, how different are the two for a compression of a few per cent, and can both be right?

**Answer.** With the energy gaps held fixed, and to leading order in the hopping, Harrison's rule gives $J\propto d^{-14}$. Bloch's rule corresponds to $J\propto d^{-10}$. If the bond shortens by 3%, the first law raises $J$ by 53% and the second by 36%. The rules are compatible because they hold different things fixed: the $d^{-14}$ law assumes weak hopping and constant gaps, while a measured exponent contains whatever the hopping and the gaps really do. Both rules are inputs here and neither is derived.

## The two exponents

Bloch's rule needs only a change of variable. If the crystal shrinks uniformly and its bond angles stay fixed, then $V\propto d^3$ and

$$J\propto V^{-10/3}\propto (d^3)^{-10/3}=d^{-10}.$$

If bonds bend or shorten unequally, this conversion fails.

Harrison's rule needs the dependence of $J$ on $t$. Consider a straight metal–oxygen–metal unit with one magnetic orbital on each metal ion, $a$ and $b$, one oxygen orbital $p$ between them, and two holes. Moving a hole from d to p costs $\Delta$. Two holes on one d orbital repel with energy $U$, and two on the p orbital with $U_p$. The zero of energy is one hole on each metal ion, so two holes on oxygen cost

$$P=2\Delta+U_p .$$

The two lobes of $p$ have opposite signs, so the two hoppings do too. Replacing $b$ by $-b$ makes both equal to $t$ and changes no energy. I define $J=E_T-E_S$, the lowest triplet energy minus the lowest singlet energy, so that positive $J$ is antiferromagnetic.

**Triplet.** The orbital part is antisymmetric, so two holes cannot share an orbital. Write $[xy]=(x(1)y(2)-y(1)x(2))/\sqrt2$. Moving either hole of $[ab]$ to $p$ gives

$$H[ab]=t[pb]+t[ap]=\sqrt2\,t\,D,\qquad D=\frac{[ap]+[pb]}{\sqrt2}.$$

Since $H$ is Hermitian, $D$ couples back to $[ab]$ with the same strength. Its own energy is $\Delta$. The combination $[ap]-[pb]$ is uncoupled and also lies at $\Delta$. The coupled pair therefore obeys

$$E_T(E_T-\Delta)=2t^2,\qquad E_T=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+2t^2}. \tag{1}$$

**Singlet.** The orbital part is symmetric, and double occupation is allowed. Write $\{xy\}=(x(1)y(2)+y(1)x(2))/\sqrt2$ for different orbitals and $\{xx\}=x(1)x(2)$. The states even under exchange of the two metal ions are $\{ab\}$ and

$$S=\frac{\{ap\}+\{bp\}}{\sqrt2},\qquad A=\frac{\{aa\}+\{bb\}}{\sqrt2},\qquad \{pp\},$$

with energies $0$, $\Delta$, $U$ and $P$ in that order. The hopping part $H_t$ of the Hamiltonian acts as follows:

- $H_t\{ab\}=t\{pb\}+t\{ap\}=\sqrt2\,t\,S$.
- $H_t\{aa\}=t\,[p(1)a(2)+a(1)p(2)]=\sqrt2\,t\{ap\}$, and likewise for $b$, so $A$ couples to $S$ with $\sqrt2\,t$.
- $H_t\{pp\}=\sqrt2\,t(\{ap\}+\{bp\})=2t\,S$.

Let $x,y,z,w$ be the amplitudes of $\{ab\},S,A,\{pp\}$. The eigenvalue equations are

$$Ex=\sqrt2\,ty,\qquad (E-U)z=\sqrt2\,ty,\qquad (E-P)w=2ty,$$

$$(E-\Delta)y=\sqrt2\,tx+\sqrt2\,tz+2tw .$$

Inserting the first three into the fourth and dividing by $y$ gives

$$E-\Delta=\frac{2t^2}{E}+\frac{2t^2}{E-U}+\frac{4t^2}{E-P}. \tag{2}$$

Its lowest root is negative. The odd singlets form a two-state problem with diagonal energies $U$ and $\Delta$ and coupling $\sqrt2\,t$. Both of their levels are positive when $2t^2<U\Delta$, which holds for all numbers below, so $E_S$ is the lowest root of (2).

**The splitting.** Multiply (2) by $E$ and collect terms:

$$E_S(E_S-\Delta)-2t^2=-t^2E_S\,G,\qquad G=\frac{2}{U-E_S}+\frac{4}{P-E_S}.$$

Put $E_S=E_T-J$ on the left and use (1) to remove $2t^2$. What remains is $-2E_TJ+J^2+\Delta J$, so

$$J(\Delta-2E_T+J)=t^2(J-E_T)\,G. \tag{3}$$

The right side is positive, because $J-E_T=-E_S>0$. The bracket on the left equals $\Delta-E_T-E_S$, also positive. Hence $J>0$: this unit is antiferromagnetic.

For weak hopping, (1) gives $E_T\simeq-2t^2/\Delta$. To lowest order the bracket in (3) is $\Delta$, the factor $J-E_T$ is $2t^2/\Delta$, and $G=2K$, where

$$K=\frac1U+\frac2P .$$

Therefore

$$J\simeq J_4=\frac{4t^4}{\Delta^2}K. \tag{4}$$

The fourth power has a simple origin. Lowering the singlet relative to the triplet requires both holes to meet on one orbital and then separate again, which takes four hops. The two terms of $K$ belong to meeting on a metal ion and on the oxygen.

Define the local exponent $n=-d\ln J/d\ln d$. With fixed gaps and $t\propto d^{-7/2}$,

$$n=4\times\frac72=14,\qquad J\propto d^{-14}\propto V^{-14/3}.$$

Any error in the hopping exponent is multiplied by four. At fixed gaps and leading order, $n=10$ would need $t\propto d^{-5/2}$ instead.

## How large is the difference?

The two laws differ by the factor $(d_0/d)^4$, where $d_0$ is the starting distance. This is 4% for a 1% shortening and 13% for a 3% shortening. The growth of $J$ itself is:

| Shortening | $d^{-14}$ | $d^{-10}$ |
|---|---|---|
| 1% | 15% | 11% |
| 3% | 53% | 36% |

## First reason for a smaller exponent: covalency

Equation (4) assumes that the holes spend little time on oxygen ($t\ll\Delta$), and also that $t^2/\Delta\ll U$, since $E_S$ was dropped beside $U$ in $G$. The next order shows what happens when this is less true. Expanding the square root in (1),

$$E_T=-\frac{2t^2}{\Delta}\left(1-\frac{2t^2}{\Delta^2}+\dots\right).$$

Now keep corrections of relative order $t^2$ in each factor of (3). On the left, $J$ is of order $t^4$ and can be dropped:

$$\Delta-2E_T+J\simeq\Delta\left(1+\frac{4t^2}{\Delta^2}\right).$$

On the right, $J$ must be kept beside $E_T$, because $J_4/(2t^2/\Delta)=2Kt^2/\Delta$:

$$J-E_T\simeq\frac{2t^2}{\Delta}\left(1-\frac{2t^2}{\Delta^2}+\frac{2Kt^2}{\Delta}\right).$$

Finally, putting $E_S\simeq-2t^2/\Delta$ into $G$ gives

$$G\simeq2K\left[1-\frac{2t^2}{\Delta K}\left(\frac1{U^2}+\frac2{P^2}\right)\right].$$

Combining the three factors, $J\simeq J_4(1-ct^2)$ with

$$c=\frac6{\Delta^2}-\frac{2}{\Delta K}\left(K^2-\frac1{U^2}-\frac2{P^2}\right).$$

Since $K^2=1/U^2+4/(UP)+4/P^2$, the last bracket is $4/(UP)+2/P^2$. With $K=(P+2U)/(UP)$ this becomes

$$c=\frac6{\Delta^2}-\frac{4(2P+U)}{\Delta P(P+2U)}. \tag{5}$$

The fraction $(2P+U)/(P+2U)$ is less than 2, and $P\ge2\Delta$ for $U_p\ge0$. The subtracted term is then less than $4/\Delta^2$, so $c>2/\Delta^2>0$. Differentiating $\ln J\simeq\text{const}+4\ln t-ct^2$ gives $d\ln J/d\ln t=4-2ct^2$, hence

$$n\simeq\frac72(4-2ct^2)=14-7ct^2. \tag{6}$$

Thus $n$ drops below 14 even with fixed gaps, once the hopping is finite. Equation (6) needs $t\ll U$ as well as $t\ll\Delta$: for $\Delta=0.7$ Ry, $U=0.1$ Ry, $U_p=0$ and $t/\Delta=0.25$, the drop found by diagonalization is about four times $7ct^2$.

The opposite limit shows how far this can go. If $t$ is much larger than all the gaps, (1) gives $E_T=-\sqrt2\,t$ and (2) becomes $E^2=8t^2$, so $E_S=-2\sqrt2\,t$. The odd singlets reach only $-\sqrt2\,t$. Then $J=\sqrt2\,t$ and $n=7/2$, although this is no longer a superexchange regime.

**Numbers.** Take round parameters that describe no particular material: $d_0=4\,a_0$, $t=0.1$ Ry, $\Delta=0.4$ Ry, $U=0.6$ Ry and $U_p=0.2$ Ry. Then $P=1.0$ Ry and $K=1/0.6+2/1.0=3.667\ \mathrm{Ry}^{-1}$. Equation (4) gives

$$J_4=\frac{4(0.1)^4}{(0.4)^2}\times3.667=0.00917\ \text{Ry}.$$

Numerical diagonalization of the two-hole Hamiltonian gives $E_T=-0.04495$ Ry and $E_S=-0.05216$ Ry. Their difference is $J=0.0072$ Ry, or 98 meV, which is 79% of $J_4$.

From (5), $c=25.7\ \mathrm{Ry}^{-2}$ and $ct^2=0.257$, so (6) gives $n\simeq14-1.8=12.2$. Changing $d$ slightly in both directions and differencing $\ln J$ from the diagonalization gives $n=12.4$. In this isolated unit, covalency has removed 1.6 of the 4 units between 14 and 10.

Could it remove all four? Solving numerically for the hopping at which $n=10$ with these fixed gaps gives $t=0.18$ Ry, or $t/\Delta=0.44$. There $ct^2$ is about 0.8, so the expansion in $t$ is no longer useful.

These numbers belong to a unit in which each metal ion has only one oxygen neighbour. In a crystal the holes also spread onto the other oxygens, and covalency does more. Add those oxygens with the same $\Delta$ and $U_p$ and no oxygen–oxygen hopping. For a $3z^2-r^2$ orbital along the bond in an octahedron (one more neighbour with hopping $t$ and four with $t/2$), diagonalization gives $n=11.1$, and $n=10$ is reached at $t/\Delta=0.33$. For an $x^2-y^2$ orbital in a plane (three more neighbours with hopping $t$), it gives $n=10.7$ and $t/\Delta=0.30$.

## Second reason: the gaps move

Suppose that near $d_0$ the gap varies as $\Delta\propto d^{-m}$ and the repulsion as $U\propto d^{-m_U}$, with $U_p$ fixed. From (4),

$$\ln J_4=\ln4+4\ln t-2\ln\Delta+\ln K .$$

Because $P$ contains $2\Delta$,

$$\frac{\partial\ln K}{\partial\ln\Delta}=-\frac{4\Delta}{P^2K}\equiv-s,\qquad \frac{\partial\ln K}{\partial\ln U}=-\frac1{UK}\equiv-u .$$

The chain rule then gives, at leading order,

$$n=14-(2+s)m-u\,m_U. \tag{7}$$

A charge-transfer gap that grows on compression ($m>0$) lowers $n$, since it makes the virtual hops more costly. A repulsion $U$ that falls on compression ($m_U<0$) raises $n$.

For fixed $U$, $n=10$ requires $m=4/(2+s)$. Writing $s=(2\Delta/P)\,(2/P)/K$ shows that $0<s<1$, because the first factor is at most 1 and $2/P$ is only part of $K$. The required $m$ therefore lies between $4/3$ and 2. For the example, $s=0.44$ and $m=1.64$.

Covalency has already done part of the work at the actual hopping. Differencing the diagonalized $J$ with respect to $\Delta$ gives $-\partial\ln J/\partial\ln\Delta=1.96$, so the required value falls to

$$m=\frac{12.41-10}{1.96}=1.23 .$$

With the other oxygen neighbours included as above, the required $m$ falls further, to 0.72 in the octahedron and 0.51 in the plane.

## Is such a gap change plausible?

Moving a hole from oxygen's neighbour to oxygen means moving an electron from oxygen to the metal ion. Take a rocksalt lattice of point charges $\pm2e$ with Madelung constant $\alpha$. The potentials at the metal and oxygen sites are $-2\alpha e/d$ and $+2\alpha e/d$, so in frozen potentials the electron, of charge $-e$, pays $4\alpha e^2/d$.

This count treats the oxygen as still carrying $-2e$ after the electron has left. For the pair alone, the frozen count gives $4e^2/d$. The true pair energy goes from $-4e^2/d$ to $-e^2/d$, a change of $3e^2/d$. The cost is therefore

$$(4\alpha-1)\frac{e^2}{d}.$$

It rises as $d$ shrinks, so the sign is right. Summing the rocksalt lattice numerically gives $\alpha=1.748$. With $e^2=2$ Ry $a_0$, the cost at $d_0$ is $5.99\times2/4=3.0$ Ry.

Now let the gap contain a Coulomb part of size $C$ at $d_0$ and a part independent of distance, with $\Delta_0=0.4$ Ry the whole gap at $d_0$:

$$\Delta(d)=\Delta_0+C\left(\frac{d_0}{d}-1\right),\qquad m=\frac{C}{\Delta_0}\ \text{ at } d_0 .$$

Reaching $n=10$ needs $C=1.23\times0.4=0.49$ Ry, about 16% of the point-ion value. The full 3.0 Ry, with $U$ and $U_p$ still held fixed, would give $n=-2.3$, so that $J$ would fall on compression. (The same point charges also add distance-dependent parts to the costs of the doubly occupied states. Including them changes the needed fraction to 17% and the full-strength exponent to $-1.65$.) Point ions thus supply the right sign but far too large a size. Screening and the sharing of charge between the ions should reduce $C$, but this model does not calculate by how much. The value 0.49 Ry was chosen to give $n=10$ in the isolated unit and is not a prediction; the octahedral value $m=0.72$ would need only $C=0.29$ Ry, about 10% of the point-ion value.

With that choice, diagonalization gives a 35% rise of $J$ for a 3% shortening, close to the 36% of the $d^{-10}$ law. With fixed gaps the rise is 45%. A match made at one distance therefore remains good over this range.

## What may be concluded

An exponent near 10 does not contradict $t\propto d^{-7/2}$. In this model, finite covalency and a modestly growing charge-transfer gap can together bridge the difference. The model gives no reason for 10 to be universal: $n$ depends on $t/\Delta$, on $U/\Delta$ and $U_p/\Delta$, and on how each gap responds to compression. How the difference divides between covalency and moving gaps depends strongly on the other oxygen neighbours of each metal ion, which the three-orbital unit omits. The estimate also leaves out oxygen–oxygen hopping, direct d–d hopping, further orbitals, ferromagnetic exchange terms and changes of bond angle, any of which can alter the exponent in a real crystal.
